# The 72 symmetries of the 9j symbol and the identical-row selection rule

## Statement

**Conventions.** Angular momenta are in units of $\hbar$. A triad $(j_1,j_2,j_3)$ with sum $g=j_1+j_2+j_3$ is *admissible* if the three numbers $n_a=g-2j_a$ are non-negative integers. Then $g=n_1+n_2+n_3$ is an integer. Clebsch–Gordan coefficients are real and follow the Condon–Shortley convention: the ladder operators have non-negative matrix elements, and $\langle j_1\,j_1,\ j_2\ j_3-j_1|j_3\,j_3\rangle>0$. The 3j symbol is

$$\begin{pmatrix}j_1&j_2&j_3\\ m_1&m_2&m_3\end{pmatrix}=\frac{(-1)^{j_1-j_2-m_3}}{\sqrt{2j_3+1}}\,\langle j_1\,m_1,\ j_2\,m_2|j_3\ {-m_3}\rangle . \tag{1}$$

The 9j symbol of a $3\times3$ array $\mathbf j=(j_{ik})$ is defined as a sum over all nine projections, with one 3j symbol for each row and one for each column:

$$X(\mathbf j)=\begin{Bmatrix}j_{11}&j_{12}&j_{13}\\ j_{21}&j_{22}&j_{23}\\ j_{31}&j_{32}&j_{33}\end{Bmatrix}=\sum_{m}\ \prod_{i=1}^3\begin{pmatrix}j_{i1}&j_{i2}&j_{i3}\\ m_{i1}&m_{i2}&m_{i3}\end{pmatrix}\prod_{k=1}^3\begin{pmatrix}j_{1k}&j_{2k}&j_{3k}\\ m_{1k}&m_{2k}&m_{3k}\end{pmatrix}. \tag{2}$$

If a row or column is not admissible, the symbol is zero, and so are all the rearranged symbols below. We therefore take all six triads to be admissible. The row sums $r_i$, the column sums $c_k$ and the sum of all nine arguments,

$$\sigma=r_1+r_2+r_3=c_1+c_2+c_3,$$

are then integers.

**Symmetries.** Let $\pi$ and $\rho$ be permutations of $1,2,3$, and let $\mathbf j^{\pi\rho}$ be the array with entries $j_{\pi(i)\rho(k)}$. Then

$$X(\mathbf j^{\pi\rho})=(\operatorname{sgn}\pi\,\operatorname{sgn}\rho)^{\sigma}\,X(\mathbf j),\qquad X(\mathbf j^{\mathsf T})=X(\mathbf j). \tag{3}$$

Thus the symbol is unchanged by transposition and by even permutations of rows or columns. An odd permutation of the rows, or of the columns, multiplies it by $(-1)^\sigma$.

These operations generate $3!\times3!\times2=72$ rearrangements of the nine positions. The set is closed, because transposition turns a row permutation into a column permutation. Its members are distinct: a transposition is recognised by rows being sent to columns, and $\pi$ and $\rho$ are then read from the order of the rows and columns. Half of the 72 have $\operatorname{sgn}\pi\,\operatorname{sgn}\rho=1$, and the other half carry the factor $(-1)^\sigma$.

**Selection rule.** If two rows, or two columns, are equal entry by entry and $\sigma$ is odd, then

$$X(\mathbf j)=0. \tag{4}$$

The two equal triads contribute an even number to $\sigma$. The condition is therefore that the remaining row, or column, has an odd sum.

## First derivation: relabelling the sum of 3j symbols

### Permutation law of the 3j symbol

The 3j symbol vanishes unless $m_1+m_2+m_3=0$. When this holds, Racah's formula gives

$$\begin{pmatrix}j_1&j_2&j_3\\ m_1&m_2&m_3\end{pmatrix}=\Delta\sum_z\frac{(-1)^{j_1-j_2-m_3+z}}{D(z)}, \tag{5}$$

$$\Delta^2=\frac{n_1!\,n_2!\,n_3!}{(g+1)!}\prod_{a=1}^3(j_a+m_a)!\,(j_a-m_a)!,$$

$$D(z)=z!\,(j_1+j_2-j_3-z)!\,(j_1-m_1-z)!\,(j_2+m_2-z)!\,(j_3-j_2+m_1+z)!\,(j_3-j_1-m_2+z)!.$$

Here $\Delta>0$, and $z$ runs over the integers for which no factorial has a negative argument. The factor $\Delta$ is symmetric in the three columns.

Exchange columns 1 and 2 and call the new summation index $z'$. The six factorials now have the arguments

$$z',\quad j_1+j_2-j_3-z',\quad j_2-m_2-z',\quad j_1+m_1-z',\quad j_3-j_1+m_2+z',\quad j_3-j_2-m_1+z'.$$

The substitution $z'=j_1+j_2-j_3-z$ turns them into the six arguments of $D(z)$ in another order. The exponent of $-1$ changes by

$$(j_2-j_1-m_3+z')-(j_1-j_2-m_3+z)=4j_2-g-2z.$$

Since $4j_2$ is even, every term is multiplied by $(-1)^g$.

Exchange columns 2 and 3 instead. The arguments are

$$z',\quad j_1+j_3-j_2-z',\quad j_1-m_1-z',\quad j_3+m_3-z',\quad j_2-j_3+m_1+z',\quad j_2-j_1-m_3+z'.$$

The substitution $z'=j_1-m_1-z$, together with $m_1+m_2+m_3=0$, again restores $D(z)$. The exponent changes by

$$(j_1-j_3-m_2+z')-(j_1-j_2-m_3+z)=g-2(j_3-m_3)-2z,$$

and the factor is again $(-1)^g$, because $j_3-m_3$ is an integer. These two exchanges generate all permutations of three objects, so

$$\begin{pmatrix}j_{\pi(1)}&j_{\pi(2)}&j_{\pi(3)}\\ m_{\pi(1)}&m_{\pi(2)}&m_{\pi(3)}\end{pmatrix}=(\operatorname{sgn}\pi)^{g}\begin{pmatrix}j_1&j_2&j_3\\ m_1&m_2&m_3\end{pmatrix}. \tag{6}$$

### Rearranging the array

Write (2) for the transposed array and rename the summation variables by $m_{ik}\to m_{ki}$. The three row factors become the three column factors of the original array, and conversely. The product is unchanged, so $X(\mathbf j^{\mathsf T})=X(\mathbf j)$.

Next write (2) for the array with entries $j_{\pi(i)k}$, and call the projection that accompanies this entry $m_{\pi(i)k}$. The row factors are the original ones in a different order. In each column factor the three pairs $(j,m)$ are permuted by $\pi$, so by (6) the $k$-th factor acquires $(\operatorname{sgn}\pi)^{c_k}$. The total factor is

$$(\operatorname{sgn}\pi)^{c_1+c_2+c_3}=(\operatorname{sgn}\pi)^\sigma .$$

It does not depend on the projections and can be taken out of the sum. A column permutation $\rho$ likewise reorders the column factors and multiplies the row factors by $(\operatorname{sgn}\rho)^{r_1+r_2+r_3}=(\operatorname{sgn}\rho)^\sigma$. Applying both permutations gives (3).

If two rows or two columns are equal, exchanging them leaves the array as it was. Hence $X=(-1)^\sigma X$, which for odd $\sigma$ is (4).

## Second derivation: a generating determinant

This route collects all 9j symbols in one function and obtains (3) from the invariance of a determinant.

### Spinor polynomials

For a pair of complex variables $(x,y)$, called a spinor, put

$$e_{jm}=\frac{x^{j+m}y^{j-m}}{\sqrt{(j+m)!\,(j-m)!}}.$$

These monomials are orthonormal in the scalar product $\langle f|f'\rangle=\int\bar f f'\,d\mu$, where each complex variable $w$ carries the weight $e^{-|w|^2}$, normalised to unit integral over the plane. The operators $J_+=x\,\partial_y$, $J_-=y\,\partial_x$ and $J_z=\tfrac12(x\,\partial_x-y\,\partial_y)$ act on them with the Condon–Shortley matrix elements.

For several spinors, collect the components in column vectors $x$ and $y$. Let $A$ and $B$ be real square matrices of norm less than 1. Then

$$\big\langle e^{x^{\mathsf T}By}\big|e^{x^{\mathsf T}Ay}\big\rangle=\frac1{\det(1-B^{\mathsf T}A)}. \tag{7}$$

To prove this, note that orthonormality gives $\langle e^{x\cdot b}|e^{x\cdot a}\rangle=e^{\bar b\cdot a}$. With $a=Ay$ and $b=By$, the integral over $x$ leaves $\exp(\bar y^{\mathsf T}B^{\mathsf T}Ay)$. The remaining integral over $y$ is a complex Gaussian integral with matrix $1-B^{\mathsf T}A$, and it equals the reciprocal of the determinant.

### One triad

For an admissible triad, $j_3$ occurs once in the product of $j_1$ and $j_2$. The polynomials of degree $2j_a$ in spinor $a$, for $a=1,2,3$, therefore contain one rotational invariant, up to a factor. With unit norm it is

$$\Phi_{j_1j_2j_3}=\sum_m\begin{pmatrix}j_1&j_2&j_3\\ m_1&m_2&m_3\end{pmatrix}e_{j_1m_1}e_{j_2m_2}e_{j_3m_3}.$$

Each bracket $[ab]=x_ay_b-y_ax_b$ is invariant, because rotations act on spinors by matrices of unit determinant. The product $[23]^{n_1}[31]^{n_2}[12]^{n_3}$ has degree $n_2+n_3=2j_1$ in the first spinor, and correspondingly in the others. Consequently

$$\frac{[23]^{n_1}[31]^{n_2}[12]^{n_3}}{n_1!\,n_2!\,n_3!}=\nu\,\Phi_{j_1j_2j_3} \tag{8}$$

with a real constant $\nu$ that depends on the triad.

To find its sign, set $y_1=x_3=0$, which selects $m_1=j_1$ and $m_3=-j_3$. The brackets become $x_2y_3$, $-x_1y_3$ and $x_1y_2$, so the coefficient on the left has the sign $(-1)^{n_2}$. By (1) and the phase convention, the coefficient in $\Phi$ has the sign $(-1)^{j_1-j_2+j_3}=(-1)^{n_2}$. Thus $\nu>0$.

To find its size, multiply (8) by $t_1^{n_1}t_2^{n_2}t_3^{n_3}$, with small real $t_a$, and sum over all non-negative integers $n_a$. Each admissible triad occurs once:

$$\exp\big(t_1[23]+t_2[31]+t_3[12]\big)=e^{x^{\mathsf T}\Omega(t)y}=\sum_n\nu\,\Phi_{j_1j_2j_3}\,t_1^{n_1}t_2^{n_2}t_3^{n_3}. \tag{9}$$

Here $\Omega(t)_{ab}=\sum_l\varepsilon_{abl}t_l$, and $\varepsilon$ is the Levi-Civita symbol with $\varepsilon_{123}=1$. The matrix $\Omega(u)^{\mathsf T}\Omega(t)=(u\cdot t)\,1-t\,u^{\mathsf T}$ has the eigenvalues $u\cdot t$, $u\cdot t$ and $0$. Invariants of different triads are orthogonal, so (7) gives

$$\sum_n\nu^2\prod_a(u_at_a)^{n_a}=\frac1{(1-u\cdot t)^2}=\sum_{g=0}^\infty(g+1)(u\cdot t)^g .$$

The multinomial theorem then yields

$$\nu=\sqrt{\frac{(g+1)!}{n_1!\,n_2!\,n_3!}}, \tag{10}$$

which is symmetric in $j_1,j_2,j_3$.

### Nine spinors

Attach a spinor to each position $ik$ of the array, and let $t$ and $u$ now be $3\times3$ arrays of small real parameters. Multiply three functions (9), one for each row of spinors, with the rows of $t$ as parameters. Do the same for the columns of spinors, with the columns of $u$. The two products are $e^{x^{\mathsf T}Ay}$ and $e^{x^{\mathsf T}By}$, with the $9\times9$ matrices

$$A(t)_{ik,i'k'}=\delta_{ii'}\sum_l\varepsilon_{kk'l}\,t_{il},\qquad B(u)_{ik,i'k'}=\delta_{kk'}\sum_l\varepsilon_{ii'l}\,u_{lk}. \tag{11}$$

In their scalar product, a product of three row invariants is orthogonal to a product of three column invariants unless each spinor has the same degree $2j_{ik}$ in both. When the degrees agree, orthonormality of the $e_{jm}$ gives the sum (2). Therefore

$$G(t,u)\equiv\frac1{\det\big(1-B(u)^{\mathsf T}A(t)\big)}=\sum_{\mathbf j}N(\mathbf j)\,X(\mathbf j)\,M_{\mathbf j}(t,u), \tag{12}$$

$$M_{\mathbf j}(t,u)=\prod_{i,k}t_{ik}^{\,r_i-2j_{ik}}\,u_{ik}^{\,c_k-2j_{ik}}.$$

The number $N(\mathbf j)$ is the product of the six factors (10). It is positive and is unchanged by all 72 rearrangements.

The monomial $M_{\mathbf j}$ determines $\mathbf j$, since $2j_{ik}$ is the sum of the exponents of the other two $t$ variables in row $i$. Its total degree is $\sigma$ in $t$ and also $\sigma$ in $u$.

### Invariance of the determinant

Put $t'_{ik}=t_{\pi(i)\rho(k)}$ and $u'_{ik}=u_{\pi(i)\rho(k)}$. The identity $\varepsilon_{\pi(a)\pi(b)\pi(l)}=\operatorname{sgn}\pi\ \varepsilon_{abl}$, used in (11), gives

$$A(t')=\operatorname{sgn}\rho\ PA(t)P^{\mathsf T},\qquad B(u')=\operatorname{sgn}\pi\ PB(u)P^{\mathsf T},$$

where $P$ is the permutation matrix of the nine positions. A determinant is unchanged by the similarity transformation with $P$, and $A$ is linear in $t$. Hence

$$G(t',u')=G(st,u),\qquad s=\operatorname{sgn}\pi\,\operatorname{sgn}\rho. \tag{13}$$

Now $M_{\mathbf j^{\pi\rho}}(t',u')=M_{\mathbf j}(t,u)$ and $M_{\mathbf j}(st,u)=s^\sigma M_{\mathbf j}(t,u)$. Comparing the coefficients of $M_{\mathbf j}(t,u)$ in (13) and cancelling $N$ gives $X(\mathbf j^{\pi\rho})=s^\sigma X(\mathbf j)$.

For transposition, let $Q$ be the permutation matrix of $ik\to ki$. From (11), $A(u^{\mathsf T})=QB(u)Q^{\mathsf T}$ and $B(t^{\mathsf T})=QA(t)Q^{\mathsf T}$. A matrix and its transpose have the same determinant, so

$$G(u^{\mathsf T},t^{\mathsf T})=\frac1{\det\big(1-A(t)^{\mathsf T}B(u)\big)}=G(t,u).$$

Since $M_{\mathbf j^{\mathsf T}}(u^{\mathsf T},t^{\mathsf T})=M_{\mathbf j}(t,u)$, it follows that $X(\mathbf j^{\mathsf T})=X(\mathbf j)$. This completes (3).

If $\mathbf j$ has two equal rows or columns, $M_{\mathbf j}$ is unchanged by the corresponding exchange of the parameters. By (13), the part of $G$ that has odd degree in $t$ changes sign under that exchange. It cannot contain an unchanged monomial, which proves (4).

### A common value

The array

$$\mathbf j=\begin{pmatrix}\tfrac12&1&\tfrac32\\ 1&\tfrac12&\tfrac12\\ \tfrac12&\tfrac12&1\end{pmatrix}$$

has $\sigma=7$, and the sum (2) gives $X$ = 0.0556. Its monomial is

$$M_{\mathbf j}=t_{11}^2t_{12}t_{22}t_{23}t_{31}t_{32}\,u_{11}u_{22}u_{23}^2u_{31}u_{32}u_{33}.$$

This has the coefficient 24 in the expansion of the reciprocal determinant (12), and $N$ = 432. The quotient is 0.0556, the same value. Exchanging two rows changes the symbol to −0.0556.

## What each route assumes

**Both routes** use the definition (2), admissible triads and the phase convention stated with (1). Within these premises the result holds for all integer and half-integer arguments.

**The first route** takes Racah's formula (5) as known. Every later step is a change of variable in a finite sum. The phase $(-1)^\sigma$ arises as the product of three 3j phases.

**The second route** uses neither (5) nor (6). It assumes that each angular momentum occurs at most once in the product of two others, and it uses the phase convention to fix the sign of $\nu$. It also needs the Gaussian integral (7) and the uniqueness of power-series coefficients. The parameters must be small enough for convergence, which places no restriction on the $j_{ik}$. The phase $(-1)^\sigma$ arises from the degree of a monomial.

**The selection rule does not depend on the phase convention.** If each 3j symbol is multiplied by a sign that depends on its ordered triad, (2) is multiplied by a product of six such signs. This can alter the permutation phases in (3), but it leaves every zero in place.

## Double tensors in the ⁶S multiplet of Mn²⁺

Reduced matrix elements are defined by

$$\langle jm|T^{K}_q|j'm'\rangle=(-1)^{j-m}\begin{pmatrix}j&K&j'\\ -m&q&m'\end{pmatrix}\langle j\|T^K\|j'\rangle .$$

Let a double tensor $W^{(\kappa\lambda)}$ have integer ranks $\kappa$ and $\lambda$ with respect to two commuting angular momenta $j_1$ and $j_2$. Couple the ranks to $K$ and the angular momenta to $J$, both in this order. The standard reduction formula for coupled tensors is

$$\langle j_1j_2J\|W^{(\kappa\lambda)K}\|j_1j_2J'\rangle=\hat J\,\hat J'\,\hat K\begin{Bmatrix}j_1&j_1&\kappa\\ j_2&j_2&\lambda\\ J&J'&K\end{Bmatrix}\langle j_1j_2\|W^{(\kappa\lambda)}\|j_1j_2\rangle, \tag{14}$$

where $\hat\jmath=\sqrt{2j+1}$ for any angular momentum or rank $j$, and the last element is reduced in both angular momenta. For $J=J'$ the first two columns are equal. By (4), **diagonal elements vanish when $\kappa+\lambda+K$ is odd.**

### One ion

Model Mn²⁺ as a pure $3d^5\ {}^6S$ term, with $j_1=S=\tfrac52$, $j_2=L=0$ and $J=\tfrac52$. Admissibility of the second row requires $\lambda=0$, and that of the third column then requires $K=\kappa$. The sum $\kappa+\lambda+K=2\kappa$ is even. Within this multiplet, every element forbidden by (4) is thus already forbidden by a triad condition.

With $L=\lambda=0$, the orbital 3j symbol and the coupling coefficients equal 1, so the two reduced elements in (14) coincide. It follows that

$$\begin{Bmatrix}\tfrac52&\tfrac52&\kappa\\ 0&0&0\\ \tfrac52&\tfrac52&\kappa\end{Bmatrix}=\frac1{6\sqrt{2\kappa+1}},\qquad \kappa=0,1,\dots,5 .$$

The values for $\kappa=1$ and $\kappa=2$ are 0.0962 and 0.0745. Since $\sigma=10+2\kappa$ is even, all 72 rearrangements have the same value.

### Two ions

Take two such ions on separate sites, with $j_1=j_2=S=\tfrac52$ and total spin $J$. Build the double tensor from the spin vectors $\mathbf S_1$ and $\mathbf S_2$. Then $\kappa=\lambda=1$, and the last factor in (14) is $S(S+1)\,\hat S^2$. The first two rows of the symbol are equal, so it vanishes when $J+J'+K$ is odd. The sum (2) gives the following values, and all six triads are admissible in each case.

| $J$ | $J'$ | $K$ | $\sigma$ | 9j symbol in (14) |
|---|---|---|---|---|
| 1 | 1 | 0 | 14 | 0.0492 |
| 1 | 1 | 1 | 15 | 0 |
| 1 | 1 | 2 | 16 | 0.0235 |
| 1 | 0 | 1 | 14 | 0.0133 |

The $K=1$ tensor is $\mathrm i\,(\mathbf S_1\times\mathbf S_2)/\sqrt2$, where $\mathrm i$ is the imaginary unit. An interaction $\mathbf d\cdot(\mathbf S_1\times\mathbf S_2)$ with a constant vector $\mathbf d$ therefore has no matrix elements within a multiplet of given $J$. It connects $J$ with $J\pm1$.

The spin commutation relations confirm this, because they give

$$[\mathbf S_1\cdot\mathbf S_2,\ S_{1z}]=\mathrm i\,(\mathbf S_1\times\mathbf S_2)_z .$$

On a multiplet, $\mathbf S_1\cdot\mathbf S_2$ has the constant value $\tfrac12J(J+1)-S(S+1)$, so the commutator has no elements within it. Between $J=1$ and $J=0$ this value differs by 1. The state $S_{1z}|0\,0\rangle$ has $J=1$, zero projection and squared norm $S(S+1)/3$. Hence $|\langle1\,0|(\mathbf S_1\times\mathbf S_2)_z|0\,0\rangle|=\sqrt{S(S+1)/3}$, which is 1.71. Equation (14) gives $\sqrt6\,S(S+1)\,\hat S^2X$ for the same modulus, with $X$ the last entry of the table, and this is also 1.71.